# First-order single-ion magnetic anisotropy: one thermal average for each rank: a numerical check

```python
# Callen-Callen law for finite J.  Units: kelvin, k_B = 1.
# N=2J, n=J-M, m=<Jz>/J, delta=1-m, p=l(l+1)/2.  t_l(n): eigenvalues of the axial
# rank-l tensor operator with t_l(0)=1; kappa_l=<t_l>.  Claims under test:
#  first-order anisotropy free energy = k_l(0) kappa_l P_l(cos theta);
#  t_l(n)=sum_k a_k C(n,k), a_k=(-1)^k (l+k)!(N-k)!/((l-k)! k! N!);
#  populations ~ y^n, y=exp(-x): kappa_l = sum_k a_k (J delta)^k + O(y^(N+1)),
#     kappa_l - m^p -> p(p-1) delta^2/(2(N-1));
#  small m: kappa_l -> c_l m^l, c_l = 3^l/(2l+1)!! prod_{k=1..l}(N+1+k)/(N+2)^l;
#  J->infinity: kappa_l = I_{l+1/2}(xi)/I_{1/2}(xi).
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from math import factorial as f, comb, log, prod
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from scipy.special import ive, eval_legendre
from scipy.constants import k as kB, e as qe
mpow = np.linalg.matrix_power
mp.mp.dps = 80

def spin(N):
    n = np.arange(1, N + 1)
    Jp = np.diag(np.sqrt(n * (N - n + 1.0)), 1)
    return np.diag(N / 2 - np.arange(N + 1.0)), Jp, Jp.T
def a_coef(N, l):
    return [Fr((-1)**k * f(l + k), f(l - k) * f(k) * prod(range(N - k + 1, N + 1))) for k in range(l + 1)]
def t_formula(N, l):
    a = a_coef(N, l)
    return [sum(a[k] * comb(n, k) for k in range(l + 1)) for n in range(N + 1)]
def t_gram(N, l):  # exact orthogonalisation of powers of Jz under the trace
    basis = []
    for d in range(l + 1):
        v = [(Fr(N, 2) - n)**d for n in range(N + 1)]
        for b in basis:
            c = sum(x * y for x, y in zip(v, b)) / sum(y * y for y in b)
            v = [x - c * y for x, y in zip(v, b)]
        basis.append(v)
    return [x / basis[-1][0] for x in basis[-1]]
def c_inf(l): return 3.0**l / prod(range(1, 2 * l + 2, 2))
def c_high(N, l): return c_inf(l) * prod(range(N + 2, N + l + 2)) / (N + 2.0)**l
def stevens(N, l):
    M = N / 2 - np.arange(N + 1.0); X = N / 2 * (N / 2 + 1)
    if l == 2: return 3 * M**2 - X
    if l == 4: return 35 * M**4 - (30 * X - 25) * M**2 + 3 * X**2 - 6 * X
    return (231 * M**6 - (315 * X - 735) * M**4 + (105 * X**2 - 525 * X + 294) * M**2
            - 5 * X**3 + 40 * X**2 - 60 * X)
com = lambda A, B: A @ B - B @ A

# tensor operator from commutators against the closed form
for N in (1, 2, 3, 4, 5, 7, 12, 16):
    Jz, Jp, Jm = spin(N)
    assert np.all(mpow(Jp, N + 1) == 0)
    for l in range(1, min(6, N) + 1):
        A = mpow(Jp, l)
        for _ in range(l): A = com(Jm, A)
        sc = abs(A).max(); tf = t_formula(N, l)
        cas = com(Jz, com(Jz, A)) + (com(Jp, com(Jm, A)) + com(Jm, com(Jp, A))) / 2
        assert abs(cas - l * (l + 1) * A).max() < 1e-9 * sc
        assert abs(A[0, 0] / ((-1)**l * f(l) * f(N) / f(N - l)) - 1) < 1e-10
        assert abs(np.sum(A * A) / (f(2*l) * f(l)**2 * comb(N + l + 1, 2*l + 1)) - 1) < 1e-9
        assert np.allclose(np.diag(A) / A[0, 0], np.array(tf, float), atol=1e-8)
        tg = t_gram(N, l)
        assert tg == tf and tg[1] == 1 - Fr(l * (l + 1), N)
        assert sum(x * x for x in tg) == Fr(f(N + l + 1) * f(N - l), (2*l + 1) * f(N)**2)
        # small-x law, direct Boltzmann sum in high precision
        x = mp.mpf('1e-5'); w = [mp.exp(-x * n) for n in range(N + 1)]; Z = sum(w)
        kap = sum(mp.mpf(t.numerator) / t.denominator * u for t, u in zip(tg, w)) / Z
        m = 1 - sum(n * u for n, u in enumerate(w)) / Z / (mp.mpf(N) / 2)
        assert abs(kap / m**l / c_high(N, l) - 1) < 1e-6
        if l % 2 == 0:
            s = stevens(N, l); assert np.allclose(s / s[0], np.array(tf, float), atol=1e-9)
            res = []; p = l * (l + 1) // 2
            for y in (Fr(1, 10**6), Fr(1, 10**7)):  # exact rational low-T sums
                w = [y**n for n in range(N + 1)]; Z = sum(w)
                kap = sum(t * u for t, u in zip(tg, w)) / Z
                nb = sum(n * u for n, u in enumerate(w)) / Z; d = 2 * nb / N
                res.append(kap - sum(a * nb**k for k, a in enumerate(a_coef(N, l))))
                assert abs((1 - kap) / d / p - 1) < 1e-4
                assert abs((kap - (1 - d)**p) / d**2 / Fr(p * (p - 1), 2 * (N - 1)) - 1) < 1e-3
            assert abs(log(res[0] / res[1]) / log(10) - (N + 1)) < 1e-3

# action of the difference operator on binomials, symbolic n and N
ns, Ns, ss = sp.symbols('n N s')
C = lambda z, k: sp.Mul(*[z - i for i in range(k)]) / f(k)
for k in range(1, 7):
    D = (Ns - ns)*(ns + 1)*(C(ns, k) - C(ns + 1, k)) + ns*(Ns - ns + 1)*(C(ns, k) - C(ns - 1, k))
    assert sp.expand(D - k*(k + 1)*C(ns, k) + k*(Ns - k + 1)*C(ns, k - 1)) == 0
Pser = {l: sp.Poly(sp.expand(sp.legendre(l, sp.sqrt(1 - ss))), ss) for l in (2, 4, 6)}

def stats(N, l, x):  # m, kappa_l, d ln kappa / d ln m
    t = np.array(t_formula(N, l), float); n = np.arange(N + 1.0); M = N / 2 - n
    w = np.exp(-x * n); w /= w.sum(); Mb = w @ M; k = w @ t
    return 2 * Mb / N, k, ((w @ (t * M) - k * Mb) / k) / ((w @ M**2 - Mb**2) / Mb)
bess = lambda l, xi: ive(l + .5, xi) / ive(.5, xi)
for l in (2, 4, 6):
    q = quad(lambda u: eval_legendre(l, u) * np.exp(3*u), -1, 1)[0] / quad(lambda u: np.exp(3*u), -1, 1)[0]
    assert abs(q / bess(l, 3.) - 1) < 1e-8
    e1, e2 = [stats(N, l, 6. / N)[1] / q - 1 for N in (2000, 4000)]
    assert abs(e2) < 1e-2 and abs(e1 / e2 - 2) < 0.05
    d = 1 - bess(1, 30.)
    assert abs(bess(l, 30.) - sum((-d/2)**k * f(l+k) / (f(l-k) * f(k)) for k in range(l+1))) < 1e-11
    assert abs(bess(l, 1e-3) / bess(1, 1e-3)**l / c_inf(l) - 1) < 1e-5
    u, v = stats(7, l, 0.8001), stats(7, l, 0.7999)
    assert abs(log(u[1]/v[1]) / log(u[0]/v[0]) / stats(7, l, 0.8)[2] - 1) < 1e-6

# exact Heisenberg triangle of J=2 in a field h: no mean field
def triangle(Jex, h, T, l):
    z, pl, mi = spin(4); I = np.eye(5)
    on = lambda A, i: np.kron(np.kron(A if i == 0 else I, A if i == 1 else I), A if i == 2 else I)
    H = -h * sum(on(z, i) for i in range(3))
    for i, j in ((0, 1), (1, 2), (0, 2)):
        H = H - Jex * (on(z, i) @ on(z, j) + (on(pl, i) @ on(mi, j) + on(mi, i) @ on(pl, j)) / 2)
    E, U = np.linalg.eigh(H); w = np.exp(-(E - E[0]) / T); w /= w.sum()
    pop = ((U**2) @ w).reshape(5, 25).sum(1)
    return pop @ np.diag(z) / 2, pop @ np.array(t_gram(4, l), float)
print("triangle J=2: low T (Jex,h,T)=(0.05,1,0.1) K; small h (1,0.002,0.4) K")
for l in (2, 4):
    m, k = triangle(0.05, 1., 0.1, l); slope = (1 - k) / (1 - m)
    assert abs(slope / (l * (l + 1) / 2) - 1) < 1e-3
    m1, k1 = triangle(1., .002, .4, l); m2, k2 = triangle(1., .004, .4, l)
    pw = log(k2 / k1) / log(m2 / m1); c = k1 / m1**l
    assert abs(pw - l) < 0.02 and abs(c / c_high(12, l) - 1) < 1e-2 and abs(c / c_high(4, l) - 1) > 0.05
    print(f" l={l} slope={slope:.4f} power={pw:.3f} c={c:.4f} c(J=6)={c_high(12,l):.4f} c(J=2)={c_high(4,l):.4f}")
Mz = np.array([1., 0., -1.]); E = -Mz - 3 * Mz**2; w = np.exp(-(E - E[0]) / .1); w /= w.sum()
bad = (w @ (1 - np.array(t_gram(2, 2), float))) / (w @ (1 - Mz))
assert bad < 0.01
print(f"J=1, h=1 K, D=3 K, T=0.1 K: (1-kappa2)/delta = {bad:.2e}")

# worked example: mean-field ferromagnet
N, Tc, B2, B4 = 7, 100., -0.02, 0.0005
J = N / 2; Jex = 3 * Tc / (J * (J + 1)); Jz, Jp, Jm = spin(N)
def x_of(T):
    m = brentq(lambda m: stats(N, 1, Jex*J*m/T)[0] - m, 1e-6, 1.0001, xtol=1e-15)
    return Jex * J * m / T
def free(V, T, th, ph=0.):  # h^2/(2Jex) - T ln Z at the stationary h, by diagonalisation
    Jn = np.cos(th) * Jz + np.sin(th) * (np.exp(-1j*ph) * Jp + np.exp(1j*ph) * Jm) / 2
    def ev(h):
        E, U = np.linalg.eigh(V - h * Jn); w = np.exp(-(E - E[0]) / T)
        av = np.real(np.diag(U.conj().T @ Jn @ U)) @ w / w.sum()
        return av - h / Jex, h * h / (2 * Jex) + E[0] - T * log(w.sum())
    return ev(brentq(lambda h: ev(h)[0], 0.02, 1.01 * Jex * J, xtol=1e-12))[1]
eps = 1e-3
for T in (15., 50., 90.):
    for th, ph in ((0.3, 0.), (1.1, 0.2)):
        for l in (2, 4, 6):
            s = stevens(N, l); V = np.diag(s / s[0])
            dF = (free(eps*V, T, th) - free(-eps*V, T, th)) / (2*eps)
            assert abs(dF - stats(N, l, x_of(T))[1] * eval_legendre(l, np.cos(th))) < 1e-6
        V = (mpow(Jp, 6) + mpow(Jm, 6)) / 2 / (f(N) / f(N - 6) / 64)
        dF = (free(eps*V, T, th, ph) - free(-eps*V, T, th, ph)) / (2*eps)
        assert abs(dF - stats(N, 6, x_of(T))[1] * np.sin(th)**6 * np.cos(6*ph)) < 1e-6
for l in (2, 4, 6):
    r = stats(N, l, x_of(99.8))[1] / stats(N, l, x_of(99.9))[1]
    assert abs(log(r) / log(2) - l / 2) < 0.02
    assert abs(stats(N, l, 9.)[2] / (l*(l+1)/2) - 1) < 1e-2 and abs(stats(N, l, .02)[2] - l) < 0.02

k20, k40 = B2 * stevens(N, 2)[0], B4 * stevens(N, 4)[0]
co = lambda l, j: float(Pser[l].coeff_monomial(ss**j))
def K12(q2, q4): return co(2, 1)*k20*q2 + co(4, 1)*k40*q4, co(4, 2)*k40*q4
def K_T(T): x = x_of(T); return K12(stats(N, 2, x)[1], stats(N, 4, x)[1])
Vcf = np.diag(B2 * stevens(N, 2) + B4 * stevens(N, 4))
def K1_full(T, sc):
    f0 = free(sc*Vcf, T, 0.)
    g = [(free(sc*Vcf, T, np.arcsin(np.sqrt(s))) - f0) / s for s in (1e-3, 2e-3)]
    return 2 * g[0] - g[1]
meV = kB / qe * 1e3
print(f"model: J={J}, Tc={Tc:.0f} K, B20={B2} K, B40={B4} K")
print(f"Jex={Jex:.4f} K, gap Jex*J={Jex*J:.3f} K, 1 K={meV:.6f} meV")
print("Stevens top values l=2,4,6:", [round(float(stevens(N, l)[0])) for l in (2, 4, 6)])
print(f"k2(0)={k20:.4f} K, k4(0)={k40:.4f} K")
for l in (2, 4, 6):
    p = l * (l + 1) // 2
    print(f"l={l} P_l coefficients of s^j, s=sin^2:", [str(c) for c in Pser[l].all_coeffs()[::-1]])
    print(f" t_l(n), n=0..3:", [str(t) for t in t_formula(N, l)[:4]])
    print(f" p={p} gap coef={p*(p-1)/(2*(N-1)):.3f} c(7/2)={c_high(N,l):.5f} c(inf)={c_inf(l):.5f}")
for T in (20., 40., 60., 80., 95.):
    x = x_of(T); m = stats(N, 1, x)[0]; K1, K2 = K_T(T)
    print(f"T={T:.0f} K x={x:.4f} m={m:.5f} K1={K1:.4f} K K2={K2:.4f} K")
    for l in (2, 4, 6):
        _, k, ne = stats(N, l, x)
        print(f" l={l} kappa={k:.5g} m^p={m**(l*(l+1)//2):.5g} c*m^l={c_high(N,l)*m**l:.5g} n_eff={ne:.3f}")
print("kappa_l at m=0.9; m^p =", [round(0.9**p, 4) for p in (3, 10, 21)])
for Nn in (2, 7, 16):
    x = brentq(lambda x: stats(Nn, 1, x)[0] - .9, 1e-3, 20)
    print(f" J={Nn/2}:", [round(float(stats(Nn, l, x)[1]), 4) for l in (2, 4, 6) if l <= Nn])
xi = brentq(lambda z: bess(1, z) - .9, 1, 50)
print(f" classical xi={xi:.4f}:", [round(float(bess(l, xi)), 4) for l in (2, 4, 6)])
K1, K2 = K12(1., 1.)
print(f"T=0: K1={K1:.4f} K={K1*meV:.5f} meV, K2={K2:.4f} K={K2*meV:.5f} meV per ion")
K1, K2 = K_T(10.); cone = np.degrees(np.arcsin(np.sqrt(-K1 / (2 * K2))))
cf = [np.degrees(minimize_scalar(lambda a: free(sc*Vcf, 10., a), bounds=(.1, 1.), method='bounded',
      options={'xatol': 1e-7}).x) for sc in (1., .1)]
assert abs(cf[0] - cone) < 1.5 and abs(cf[1] - cone) < 0.2
print(f"T=10 K: K1={K1:.4f} K K2={K2:.4f} K cone={cone:.2f} deg, full={cf[0]:.2f} deg")
ratio = -co(2, 1) * k20 / (co(4, 1) * k40)
T1 = brentq(lambda T: K_T(T)[0], 10, 80, xtol=1e-10)
Tp = brentq(lambda T: stats(N, 1, x_of(T))[0]**7 - ratio, 10, 80)
Tf = {sc: brentq(lambda T: K1_full(T, sc), 10, 80, xtol=1e-8) for sc in (1., .2, .1)}
assert abs(Tf[1.] / T1 - 1) < 0.03 and abs(Tf[.1] / T1 - 1) < 0.003
assert abs((Tf[.2] - T1) / (Tf[.1] - T1) - 2) < 0.2   # K1 deviates at second order in V, so its zero shifts in proportion to V
print(f"K1=0 at kappa4/kappa2={ratio:.4f}")
print(f" finite J: T={T1:.3f} K, m={stats(N,1,x_of(T1))[0]:.5f}")
print(f" power law m^7: T={Tp:.3f} K, m={ratio**(1/7):.5f}")
print(f" full diagonalisation: T={Tf[1.]:.3f} K; V scaled by 0.2, 0.1: {Tf[.2]:.3f}, {Tf[.1]:.3f} K")
print("success")
```

It prints:

```
triangle J=2: low T (Jex,h,T)=(0.05,1,0.1) K; small h (1,0.002,0.4) K
 l=2 slope=3.0000 power=2.000 c=0.6429 c(J=6)=0.6429 c(J=2)=0.7000
 l=4 slope=9.9996 power=4.001 c=0.1275 c(J=6)=0.1274 c(J=2)=0.2000
J=1, h=1 K, D=3 K, T=0.1 K: (1-kappa2)/delta = 3.09e-09
model: J=3.5, Tc=100 K, B20=-0.02 K, B40=0.0005 K
Jex=19.0476 K, gap Jex*J=66.667 K, 1 K=0.086173 meV
Stevens top values l=2,4,6: [21, 420, 1260]
k2(0)=-0.4200 K, k4(0)=0.2100 K
l=2 P_l coefficients of s^j, s=sin^2: ['1', '-3/2']
 t_l(n), n=0..3: ['1', '1/7', '-3/7', '-5/7']
 p=3 gap coef=0.500 c(7/2)=0.66667 c(inf)=0.60000
l=4 P_l coefficients of s^j, s=sin^2: ['1', '-5', '35/8']
 t_l(n), n=0..3: ['1', '-13/7', '-3/7', '9/7']
 p=10 gap coef=7.500 c(7/2)=0.15520 c(inf)=0.08571
l=6 P_l coefficients of s^j, s=sin^2: ['1', '-21/2', '189/8', '-231/16']
 t_l(n), n=0..3: ['1', '-5', '9', '-5']
 p=21 gap coef=35.000 c(7/2)=0.02195 c(inf)=0.00539
T=20 K x=3.2967 m=0.98902 K1=-0.3316 K K2=0.8235 K
 l=2 kappa=0.96749 m^p=0.96742 c*m^l=0.65211 n_eff=2.988
 l=4 kappa=0.89632 m^p=0.89548 c*m^l=0.1485 n_eff=9.829
 l=6 kappa=0.79644 m^p=0.79308 c*m^l=0.020541 n_eff=20.239
T=40 K x=1.5361 m=0.92166 K1=0.0046 K K2=0.4295 K
 l=2 kappa=0.78641 m^p=0.7829 c*m^l=0.5663 n_eff=2.876
 l=4 kappa=0.46747 m^p=0.44227 c*m^l=0.11199 n_eff=8.611
 l=6 kappa=0.22279 m^p=0.18028 c*m^l=0.013453 n_eff=16.099
T=60 K x=0.8931 m=0.80375 K1=0.1668 K K2=0.1523 K
 l=2 kappa=0.54096 m^p=0.51923 c*m^l=0.43067 n_eff=2.595
 l=4 kappa=0.16576 m^p=0.11251 c*m^l=0.06477 n_eff=6.708
 l=6 kappa=0.035352 m^p=0.010174 c*m^l=0.0059171 n_eff=11.410
T=80 K x=0.5051 m=0.60616 K1=0.1385 K K2=0.0302 K
 l=2 kappa=0.27459 m^p=0.22272 c*m^l=0.24495 n_eff=2.264
 l=4 kappa=0.032879 m^p=0.0066964 c*m^l=0.020952 n_eff=5.082
 l=6 kappa=0.0025177 m^p=2.7181e-05 c*m^l=0.0010887 n_eff=8.047
T=95 K x=0.2228 m=0.31747 K1=0.0417 K K2=0.0016 K
 l=2 kappa=0.069111 m^p=0.031996 c*m^l=0.06719 n_eff=2.058
 l=4 kappa=0.001757 m^p=1.0399e-05 c*m^l=0.0015765 n_eff=4.227
 l=6 kappa=2.7427e-05 m^p=3.4328e-11 c*m^l=2.2469e-05 n_eff=6.418
kappa_l at m=0.9; m^p = [0.729, 0.3487, 0.1094]
 J=1.0: [0.747]
 J=3.5: [0.7349, 0.3828, 0.154]
 J=8.0: [0.732, 0.3677, 0.1351]
 classical xi=10.0000: [0.73, 0.3555, 0.1189]
T=0: K1=-0.4200 K=-0.03619 meV, K2=0.9187 K=0.07917 meV per ion
T=10 K: K1=-0.4169 K K2=0.9154 K cone=28.50 deg, full=28.54 deg
K1=0 at kappa4/kappa2=0.6000
 finite J: T=39.673 K, m=0.92315
 power law m^7: T=38.226 K, m=0.92962
 full diagonalisation: T=39.744 K; V scaled by 0.2, 0.1: 39.687, 39.680 K
success
```
